# Donor binding in quantum wells with infinite and finite barriers

An electron of isotropic effective mass $m$ moves in a quantum well of width $L$ that contains one positively charged donor at its centre. The mass and the relative permittivity $\epsilon$ are taken to be the same in well and barrier, and image charges are neglected. The natural units are the effective Bohr radius and Rydberg,

$$a=\frac{4\pi\epsilon_0\epsilon\hbar^2}{me^2},\qquad \mathrm{Ry}=\frac{\hbar^2}{2ma^2}.$$

With lengths in $a$ and energies in Ry the Hamiltonian is

$$H=-\nabla^2+V(z)-\frac2r,\qquad r=\sqrt{\rho^2+z^2},$$

where $\rho$ is the in-plane distance from the donor. $V=0$ for $|z|<L/2$ and $V=V_0$ outside; $V_0$ may be infinite. Let $E_0$ be the lowest energy without the donor, with subband state $f(z)$, so that $-f''+Vf=E_0f$. Let $E$ be the lowest energy with the donor. The binding energy is $E_b=E_0-E$.

Bastard's trial function is

$$\psi=N f(z)\,e^{-r/\lambda},$$

with one parameter $\lambda$. For infinite barriers $f=\cos(\pi z/L)$.

## (a) Reduce the variational energy to one-dimensional integrals

**Question.** Express the variational binding energy through $A(\kappa)=\int f^2e^{-\kappa|z|}dz$, with $\kappa=2/\lambda$.

**Solution.** Write $\psi=fg$ with $g=e^{-\kappa r/2}$. The kinetic energy density is

$$|\nabla(fg)|^2=f^2|\nabla g|^2+f'^2g^2+ff'\,\partial_z(g^2).$$

The last two terms equal $f'\,\partial_z(fg^2)$. Integrate them by parts. The boundary terms vanish, because $f$ is zero at an infinite wall and decays in a finite barrier, while $f'$ is continuous at a finite step. What remains is

$$-\int f''fg^2=\int(E_0-V)f^2g^2 .$$

The potential $V$ cancels in $\langle H\rangle$, leaving

$$E_0-\langle H\rangle=\frac{\int f^2\left(2g^2/r-|\nabla g|^2\right)}{\int f^2g^2}
=-\frac{\kappa^2}{4}+2\left\langle\frac1r\right\rangle,$$

since $|\nabla g|^2=\kappa^2g^2/4$.

At fixed $z$, $\rho\,d\rho=r\,dr$, and $r$ runs from $|z|$ to infinity. The two in-plane integrals are

$$\int2\pi\rho\,d\rho\,\frac{e^{-\kappa r}}r=\frac{2\pi}{\kappa}e^{-\kappa|z|},\qquad
\int2\pi\rho\,d\rho\,e^{-\kappa r}=2\pi\left(\frac{|z|}\kappa+\frac1{\kappa^2}\right)e^{-\kappa|z|}.$$

Define $B=\int f^2|z|e^{-\kappa|z|}dz=-dA/d\kappa$ and $u=\kappa B/A$. Then $\langle1/r\rangle=\kappa A/(A+\kappa B)=\kappa/(1+u)$, and

$$E_b=\max_\kappa F(\kappa),\qquad F=-\frac{\kappa^2}4+\frac{2\kappa}{1+u},\qquad u=-\frac{d\ln A}{d\ln\kappa}.\tag{1}$$

The number $u$ is the mean of $\kappa|z|$ with weight $f^2e^{-\kappa|z|}$. It measures how far the electron is held from the donor plane. Since $\langle H\rangle\ge E$, equation (1) is a lower bound on the true binding energy.

For infinite barriers, $2\cos^2(\pi z/L)=1+\cos(2\pi z/L)$ gives

$$A=\frac{1-e^{-\kappa L/2}}\kappa+\frac{\kappa\,(1+e^{-\kappa L/2})}{\kappa^2+4\pi^2/L^2}.$$

## (b) Find the two limits for infinite barriers

**Question.** What does (1) give for $L\to0$ and $L\to\infty$, and what are the first corrections?

**Solution.** *Narrow well.* Because $|z|\le L/2$, $0\le u\le\kappa L/2$. From $u\ge0$,

$$F\le-\frac{\kappa^2}4+2\kappa=4-\frac{(\kappa-4)^2}4\le4 .$$

At $\kappa=4$, $F=-4+8/(1+u)\to4$. Hence $E_b\to4$ Ry, with $\lambda=1/2$: the two-dimensional hydrogen atom.

To first order in $L$, $u=\kappa\langle|z|\rangle$, with the mean taken in the subband state:

$$\langle|z|\rangle=\frac4L\int_0^{L/2}z\cos^2\frac{\pi z}L\,dz=\frac2L\left(\frac{L^2}8-\frac{L^2}{2\pi^2}\right)=L\left(\frac14-\frac1{\pi^2}\right).$$

The change of $F$ is $-2\kappa^2\langle|z|\rangle$. As $F$ is stationary at $\kappa=4$, the shift of $\kappa$ contributes only at second order, so

$$E_b\simeq4-32\left(\frac14-\frac1{\pi^2}\right)L=4-4.758\,L .$$

*Wide well.* First, $u<1$ whenever $w=f^2$ decreases away from the centre. Use $(1-\kappa z)e^{-\kappa z}=d(ze^{-\kappa z})/dz$ and integrate by parts:

$$A-\kappa B=2\int_0^\infty w\,(1-\kappa z)e^{-\kappa z}dz=-2\int_0^\infty w'\,ze^{-\kappa z}dz>0.\tag{2}$$

Choosing $\kappa=2$ gives $E_b\ge-1+4/(1+u)>1$. From the other side, $V\ge0$ and the bulk donor has lowest energy $-1$, so $E\ge-1$ and

$$E_b\le1+E_0=1+\frac{\pi^2}{L^2}.\tag{3}$$

Therefore $E_b\to1$ Ry. For the correction, put $\eta=\pi^2/L^2$ and $\cos^2(\pi z/L)\simeq1-\eta z^2$. Then $A\simeq(2/\kappa)(1-2\eta/\kappa^2)$, $u\simeq1-4\eta/\kappa^2$, and

$$F\simeq-\frac{\kappa^2}4+\kappa+\frac{2\eta}\kappa .$$

At the unperturbed maximum $\kappa=2$ this is $1+\eta$, so the bound (3) is reached to this order. Setting $dF/d\kappa=0$ gives $\kappa\simeq2-\eta$ and $\lambda\simeq1+\pi^2/(2L^2)$. In a wide well $\lambda$ thus exceeds its bulk value: the exponential spreads to offset the squeezing by the cosine. The computed $\lambda=1.04$ at $L=10$ shows this.

## (c) Is the rise between the limits monotonic?

**Question.** Decide whether $E_b$ can fall anywhere as the infinite well is narrowed.

**Solution.** Put $s=\kappa z$, $x=\kappa L$ and $w(t)=\cos^2\pi t$. Then

$$u(x)=\frac{\int_0^{x/2}s\,w(s/x)e^{-s}ds}{\int_0^{x/2}w(s/x)e^{-s}ds}.$$

Differentiate with respect to $x$. The moving limits contribute nothing, because $w(1/2)=0$. The quotient rule gives a covariance under the weight $we^{-s}$:

$$\frac{du}{dx}=\mathrm{Cov}\left(s,\;\partial_x\ln w(s/x)\right),\qquad \partial_x\ln w(s/x)=\frac{2\pi}x\,t\tan\pi t,\quad t=\frac sx .$$

The second quantity increases with $s$. The covariance of two increasing functions is positive, since it is half the mean of $(p-p')(v-v')$ over two independent draws, and both factors have the same sign. Hence $u$ grows with $L$ at every fixed $\kappa$, and $F$ falls.

Now take $L_1<L_2$ and let $\kappa_2$ be optimal for $L_2$. Then

$$E_b(L_2)=F(\kappa_2;L_2)<F(\kappa_2;L_1)\le E_b(L_1).$$

The variational binding rises strictly, from 1 Ry to 4 Ry, as the width goes from infinity to zero.

This result is for the central donor. At the interface of a very wide infinite well, $f^2\propto s^2$ with $s$ now the distance from the wall, and (1) holds with $|z|$ replaced by $s$. Then $A\propto2/\kappa^3$, $u=3$ and $F=-\kappa^2/4+\kappa/2$, whose maximum is $1/4$ Ry at $\kappa=1$. The wall forces a node through the donor, and the state is half of a bulk $2p$ orbital.

## (d) Make the barriers finite

**Question.** Find the behaviour of (1) at small and large $L$ for finite $V_0$, and deduce the shape of $E_b(L)$.

**Solution.** The subband state is $\cos kz$ inside and $\cos(kL/2)\,e^{-q(|z|-L/2)}$ outside, with $E_0=k^2$ and $k^2+q^2=V_0$. Continuity of $f'/f$ gives $q=k\tan(kL/2)$, which for the lowest state is equivalent to

$$\cos\frac{kL}2=\frac k{\sqrt{V_0}} .$$

Adding the tail to the integral over the well gives, with $h=L/2$,

$$A=\frac{1-e^{-\kappa h}}\kappa+\frac{\kappa+e^{-\kappa h}(2k\sin2kh-\kappa\cos2kh)}{\kappa^2+4k^2}+\frac{2\cos^2(kh)\,e^{-\kappa h}}{\kappa+2q}.$$

Here too $f^2$ decreases away from the centre. Equation (2) applies, $u<1$, and $E_b>1$ at every finite width.

*Large $L$.* The argument for (3) holds again, now with $E_0=k^2<\pi^2/L^2$. So $E_b\to1$.

*Small $L$.* Here $k\to\sqrt{V_0}$ and $q\simeq k^2L/2\simeq V_0L/2\to0$. The state lies almost wholly in the barriers, $f^2\simeq e^{-2q|z|}$, and is flat on the scale of the donor orbit. Then $A\simeq2/(\kappa+2q)$ and $u\simeq\kappa/(\kappa+2q)$, so

$$F\simeq-\frac{\kappa^2}4+\frac{\kappa(\kappa+2q)}{\kappa+q}\le-\frac{\kappa^2}4+\kappa+q\le1+q,$$

where the first inequality uses $\kappa(\kappa+2q)\le(\kappa+q)^2$. At $\kappa=2$ the value is $1+q$ to first order, so

$$E_b\simeq1+\frac{V_0L}2 .$$

The binding therefore starts at 1 Ry, rises, stays above 1 Ry, and returns to 1 Ry. Being continuous, it has a maximum at a finite, non-zero width. The limits $V_0\to\infty$ and $L\to0$ do not commute: the value 4 Ry needs the barrier to be infinite first.

## (e) Do these conclusions depend on the trial function?

**Question.** Establish what holds for the true ground state of $H$.

**Solution.** The variational result bounds the true $E_b$ from below, so $E_b>1$ for the central donor in every well considered. Two upper bounds follow from operator inequalities. One is $E_b\le1+E_0$, as above. For the other, $1/r\le1/\rho$, so

$$H\ge\left(-\partial_z^2+V\right)+\left(-\nabla_\rho^2-\frac2\rho\right)\ge E_0-4 .$$

The in-plane energy $-4$ belongs to $\phi=e^{-2\rho}$: $\phi''+\phi'/\rho=(4-2/\rho)\phi$, and $\phi$ has no node. Hence $E_b\le4$. With infinite barriers the true binding has the same limits, 4 and 1 Ry. The proof of strict monotonicity in (c) concerns the variational value alone.

For a thin finite well, measure energy from the barrier top. The well is then an attractive strip of depth $V_0$ and width $L$. Let $\psi$ be normalized and $p=\|\partial_z\psi\|$. Integrating $\partial_z|\psi|^2$ from either side to $z$ and applying the Schwarz inequality gives $\int|\psi|^2d^2\rho\le p$ in any plane. The strip therefore lowers the energy by at most $V_0Lp$. Set $\delta=V_0L/2<1$ and reserve a fraction $\delta$ of the kinetic energy, which is at least $\delta p^2$. The rest, $-(1-\delta)\nabla^2-2/r$, has lowest energy $-1/(1-\delta)$ by scaling. Thus

$$E-V_0\ge-\frac1{1-\delta}+\delta(p^2-2p)\ge-\frac1{1-\delta}-\delta .$$

Since $E_0-V_0=-q^2\le0$, $E_b\le1/(1-\delta)+\delta\to1$. The same strip estimate, applied to a small change of width, shows that $E$ and $E_0$ are continuous in $L$. So the true binding also has its maximum at finite width.

## (f) A GaAs-like well

**Question.** Evaluate the theory for $m=0.067$ electron masses, $\epsilon=12.9$ and $V_0=240$ meV, which are rough typical values for a GaAs well between AlGaAs barriers. Judge the neglected effects for a 5 nm well.

**Solution.** The units are

$$\mathrm{Ry}=\frac{13606\times0.067}{12.9^2}=5.478\ \text{meV},\qquad a=\frac{0.05292\times12.9}{0.067}=10.19\ \text{nm},$$

and $V_0=240/5.478=43.8$ Ry. For $L=5$ nm $=0.491\,a$ the subband energy is 81.7 meV, so $k=\sqrt{81.7/5.478}=3.86$. The matching condition is met: $\cos(3.86\times0.491/2)=0.58$ and $3.86/\sqrt{43.8}=0.58$. The optimum $\lambda=8.00$ nm means $\kappa=2\times10.19/8.00=2.55$, and the binding is 12.81 meV, or 2.34 Ry. Equation (1) then implies $1+u=2\kappa/(2.34+\kappa^2/4)=1.29$.

As the width changes, with everything else fixed, the variational results are:

| $L$ (nm) | infinite (meV) | finite (meV) | share in barrier |
|---|---|---|---|
| 1 | 19.8 | 11.2 | 0.83 |
| 3 | 17.0 | 13.2 | 0.34 |
| 5 | 15.2 | 12.8 | 0.15 |
| 10 | 12.4 | 11.3 | 0.03 |
| 40 | 7.6 | 7.4 | 0.001 |

The finite-barrier maximum is 13.2 meV (2.40 Ry) near 3.2 nm. A numerical diagonalization of the same $H$ in spline functions of $\rho$ and $z$, without the product form, gives 13.7 meV (2.50 Ry) near 3.3 nm. The trial function thus misses about 4% of the diagonalized binding at the maximum, and about 5% at 10 nm.

The subband state has its smallest mean $|z|$ at 3.5 nm, close to the optimum. Wider wells give the electron more room; narrower ones let it leak out. Doubling the barrier to 480 meV moves the variational maximum to 14.5 meV at 2.3 nm, and halving it to 120 meV gives 11.9 meV at 4.3 nm. The width scales roughly as $V_0^{-1/2}$, the length set by the barrier.

Real wells differ from the model in several ways. Bulk GaAs donors are bound by roughly 6 meV, near the model's 5.5 meV. The largest correction computed for the 5 nm well is donor position: the trial function gives 9.9 meV for an interface donor instead of 12.8 meV at the centre, so donors spread across the well give a band of energies. Diagonalization gives about 10.5 and 13.4 meV for the two positions. A barrier mass of 0.092 raises the diagonalized value from 13.4 to 13.8 meV. A permittivity of 12.0 everywhere would give a variational 14.5 meV; this replaces the well's permittivity too and overstates the dielectric contrast. With 12.9 in the well, 12.0 in the barriers and the donor's image charges included (the electron's own images left out), diagonalization gives 14.4 instead of 13.4 meV. For a nonparabolic band with $E(1+E/G)\propto k^2$ and a gap $G$ of about 1500 meV, the in-plane mass grows by roughly $2E_0/G=2\times81.7/1500\approx11\%$, if the part of the state in the barrier is ignored. If the same law holds there, with energy measured from the barrier's own band edge, that part has the negative energy $E_0-V_0$ and a lighter mass. Solving the matching condition with this law and the same band-edge mass 0.067 in both layers gives a rise of 5% ($f'$ continuous) or 6% ($f'/m(E)$ continuous, with $m(E)=m(1+E/G)$), and that in-plane mass raises the diagonalized binding by about 4%. With the barrier's band-edge mass at 0.092 the same matching gives an in-plane mass about 10 to 11% above 0.067, of which about 4% comes from the heavier barrier alone. A uniform in-plane mass raised by that much increases the diagonalized binding by about 7%. Wells of only a few atomic layers, including the 1 nm entry, strain the effective-mass description itself.

With unequal masses the zero-width limit becomes the barrier's own Rydberg, here $0.092/0.067=1.37$ in units of the well's. The diagonalized 13.8 meV is 2.5 Ry, above both end values, so for these parameters the maximum survives.

At a sheet density of $10^{10}$ cm$^{-2}$ each donor has an area of (100 nm)$^2$ on average. Randomly placed donors then have a mean nearest-neighbour distance of 50 nm, about six times $\lambda$, so most can be treated as isolated, though some pairs lie much closer. Their occupation follows from charge neutrality, with one subband (a second is barely bound near the barrier top, roughly 160 meV higher, and is left out), a spin-degenerate donor level at 12.8 meV, no acceptors and no excited donor states. The ionized fraction is 96% at 300 K, where $k_BT=26$ meV exceeds the binding, 67% at 77 K, and below 0.1% at 10 K. In this model the extra binding from confinement does not hold the electrons on their donors at room temperature.

## Numbers as computed

```
effective Rydberg 5.478 meV, effective Bohr radius 10.19 nm
barrier 240 meV = 43.81 Ry
bulk donor energy from diagonalization -0.99975 Ry
narrow-well slope: computed 4.757, formula 4.758 Ry per Bohr radius
wide well, (E_b-1) L^2/pi^2 at L=150: 0.9997
interface donor, infinite well, L=100: 0.2510 Ry
Infinite well: L (a), lambda (a), E_b variational, diagonalized (Ry)
   0.01  0.5059  3.9534  3.9538
   0.10  0.5530  3.6031  3.6317
   0.50  0.6973  2.7539  2.8567
   1.00  0.8110  2.2519  2.3686
   2.00  0.9447  1.7677  1.8653
   5.00  1.0609  1.2810  1.3204
  10.00  1.0395  1.0908  1.0976
thin finite well, (E_b-1)/(V0 L/2) at L=0.0001: 0.9989
thin finite well, L=0.002, diagonalized: 1.048 Ry
Width nm; E_b meV: infinite, finite, finite diagonalized; E_0 meV; share in barrier
   0.5   20.75    9.33    9.55   233.9  0.950
   1.0   19.77   11.21   11.59   217.7  0.826
   2.0   18.20   12.80   13.29   173.8  0.540
   3.0   16.98   13.16   13.69   133.8  0.338
   5.0   15.16   12.81   13.39    81.7  0.147
  10.0   12.41   11.26   11.86    32.4  0.034
  20.0    9.75    9.24    9.73    10.5  0.006
  40.0    7.59    7.40    7.68     3.0  0.001
maximum, variational: 2.403 Ry = 13.16 meV at 3.16 nm
maximum, diagonalized: 2.501 Ry = 13.70 meV at 3.25 nm
smallest mean |z| of subband: 1.333 nm at width 3.53 nm
  barrier 120 meV: maximum 11.86 meV at 4.32 nm
  barrier 240 meV: maximum 13.16 meV at 3.16 nm
  barrier 480 meV: maximum 14.47 meV at 2.29 nm
Neglected effects, 5 nm well, central donor 12.81 meV, lambda 8.00 nm
  donor at interface: 9.86 meV
  barrier mass 0.092 for 0.067: diagonalized 13.39 -> 13.76 meV
  zero-width limit with that mass: 1.406 Ry at L=0.001, mass ratio 1.373
  permittivity 12.0 everywhere: 14.47 meV
  nonparabolic in-plane mass rise 2 E_0/gap, gap 1500 meV: 10.9 %
  donor spacing at 1e+10 cm^-2: 100 nm
  300 K: kT 25.85 meV, ionized fraction 0.9581
  77 K: kT 6.64 meV, ionized fraction 0.6655
  10 K: kT 0.86 meV, ionized fraction 0.0007
```
